# Fast marching for pinhole undercut: convergence to circular etch fronts: a numerical check

```python
"""Fast marching for isotropic etching under an inert mask with a pinhole.

Result under test: arrival time = distance to the opening / etch rate.
In the meridian plane the fronts are circular arcs about the mask edge.
First-order marching from the edge has error O(h log(1/h)); exact times
within a fixed distance give O(h), or O(h^2) with three-point slopes.
r, z: radius and depth (nm); h: mesh width (nm); times are in minutes.
rho, theta: distance from mask edge and angle below the mask.
"""
import heapq
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad

# Rough model inputs in the regime of wet recess of a cobalt film.
etch_rate = 10.0          # nm/min
hole_radius = 20.0        # nm
film_depth = 80.0         # nm
lateral_width = 80.0      # nm, beyond the mask edge
etch_time = 6.0           # min
seed_radius = 20.0        # nm, exact starting region when used
etched = etch_rate * etch_time


def exact_time(r, z):
    return np.hypot(np.maximum(r - hole_radius, 0.0), z) / etch_rate


def march(h, seed_distance, second_order):
    """Settle nodes in order of time, using only settled neighbours."""
    nr = round((hole_radius + lateral_width) / h) + 1
    nz = round(film_depth / h) + 1
    stride = nz + 4
    size = (nr + 4) * stride
    inf = math.inf
    final = [inf] * size
    trial = [inf] * size
    unsettled = bytearray(size)
    exact = exact_time(h * np.arange(nr)[:, None],
                       h * np.arange(nz)[None, :])
    seeds = []
    for i in range(nr):
        for j in range(nz):
            k = (i + 2) * stride + j + 2
            if exact[i, j] * etch_rate <= seed_distance + 1e-9:
                final[k] = float(exact[i, j])
                seeds.append(k)
            else:
                unsettled[k] = 1
    cell_time = h / etch_rate

    def axis_data(k, step):
        near, far = final[k - step], final[k - 2 * step]
        if final[k + step] < near:
            near, far = final[k + step], final[k + 2 * step]
        if second_order and near < inf and far <= near + 1e-12:
            return 2.25, (4 * near - far) / 3
        return 1.0, near

    def update(k):
        wa, ba = axis_data(k, 1)
        wb, bb = axis_data(k, stride)
        if ba < inf and bb < inf:
            total = wa + wb
            disc = total * cell_time**2 - wa * wb * (ba - bb)**2
            if disc >= 0:
                value = (wa * ba + wb * bb + math.sqrt(disc)) / total
                if value >= max(ba, bb):
                    return value
        return min(ba + cell_time / math.sqrt(wa),
                   bb + cell_time / math.sqrt(wb))

    heap = []
    offsets = (-1, 1, -stride, stride)

    def refresh_neighbours(k):
        for offset in offsets:
            m = k + offset
            if unsettled[m]:
                value = update(m)
                if value < trial[m]:
                    trial[m] = value
                    heapq.heappush(heap, (value, m))

    for k in seeds:
        refresh_neighbours(k)
    previous = 0.0
    while heap:
        value, k = heapq.heappop(heap)
        if not unsettled[k]:
            continue
        if not second_order:
            assert value >= previous - 1e-10
            previous = value
        final[k] = value
        unsettled[k] = 0
        refresh_neighbours(k)
    return np.array(final).reshape(nr + 4, stride)[2:-2, 2:-2]


def coordinates(h, shape):
    return (h * np.arange(shape[0])[:, None],
            h * np.arange(shape[1])[None, :])


def front_radius(times, h):
    edge = round(hole_radius / h)
    count = min(times.shape[0] - edge, times.shape[1])
    index = np.arange(count)
    diagonal = times[edge + index, index]
    return np.interp(etch_time, diagonal, math.sqrt(2) * h * index)


# The distance law is checked by a search over the full circular opening.
source_r = np.linspace(0, hole_radius, 801)[:, None]
source_phi = np.linspace(0, math.pi, 181)[None, :]
for r, z in [(3.217, 11.0), (15.433, 40.0), (33.0, 7.0), (75.0, 62.0)]:
    squared = r*r + source_r**2 - 2*r*source_r*np.cos(source_phi) + z*z
    sampled = math.sqrt(float(np.min(squared)))
    assert abs(sampled - etch_rate * exact_time(r, z)) < 1e-4

# Four variants separate corner errors from difference-formula errors.
variants = {
    "edge1": (0.0, False),
    "region1": (seed_radius, False),
    "edge2": (0.0, True),
    "region2": (seed_radius, True),
}
meshes = {name: [4.0, 2.0, 1.0, 0.5] for name in variants}
meshes["edge1"].append(0.25)
max_error, corner_error, front_error = {}, {}, {}
region_deviation = {}
for name, (seed, second) in variants.items():
    for h in meshes[name]:
        times = march(h, seed, second)
        assert np.all(np.isfinite(times))
        r, z = coordinates(h, times.shape)
        error = etch_rate * (times - exact_time(r, z))
        max_error[name, h] = float(np.max(np.abs(error)))
        corner_error[name, h] = float(error[-1, -1])
        front_error[name, h] = front_radius(times, h) - etched
        edge = round(hole_radius / h)
        if name == "edge1":
            assert np.min(error) > -1e-8
            assert np.max(np.abs(error[:, 0])) < 1e-8
            assert np.max(np.abs(error[:edge + 1])) < 1e-8
            if h == 2.0:
                padded = np.pad(times, 1, constant_values=np.inf)
                near_r = np.minimum(padded[:-2, 1:-1], padded[2:, 1:-1])
                near_z = np.minimum(padded[1:-1, :-2], padded[1:-1, 2:])
                slope_r = np.maximum(times - near_r, 0) / h
                slope_z = np.maximum(times - near_z, 0) / h
                residual = etch_rate**2*(slope_r**2 + slope_z**2) - 1
                residual[:edge + 1, 0] = 0
                discrete_residual = float(np.max(np.abs(residual)))
                assert discrete_residual < 1e-8
        if name == "region1":
            x = r - hole_radius
            rho = np.hypot(x, z)
            fan = (x > 0) & (rho > seed_radius + 1e-9)
            safe_rho = np.where(fan, rho, 1.0)
            cosine, sine = x / safe_rho, z / safe_rho
            predicted = 0.5*sine*cosine*(sine + cosine)
            predicted = predicted*np.log(safe_rho / seed_radius)
            region_deviation[h] = float(
                np.max(np.abs(error / h - predicted)[fan]))


def observed_order(name, coarse, fine):
    return math.log(max_error[name, coarse] / max_error[name, fine], 2)


orders = {
    "edge1": observed_order("edge1", 0.5, 0.25),
    "region1": observed_order("region1", 1.0, 0.5),
    "edge2": observed_order("edge2", 1.0, 0.5),
    "region2": observed_order("region2", 1.0, 0.5),
}
assert orders["edge1"] < 0.95
assert abs(orders["region1"] - 1) < 0.1
assert abs(orders["edge2"] - 1) < 0.1
assert 1.75 < orders["region2"] < 2.3

# The next term is of relative size h/seed_radius.
assert region_deviation[0.5] < 3 * 0.5 / seed_radius
assert region_deviation[0.5] < 0.7 * region_deviation[1.0]
log_step = math.sqrt(2) * math.log(2) / 4
edge_steps = []
for coarse, fine in zip(meshes["edge1"][:-1], meshes["edge1"][1:]):
    edge_steps.append(corner_error["edge1", fine] / fine
                      - corner_error["edge1", coarse] / coarse)
# Higher terms at the last mesh are a few percent of the logarithmic step.
assert abs(edge_steps[-1] / log_step - 1) < 0.08
assert abs(edge_steps[-1]-log_step) < abs(edge_steps[0]-log_step)
corner_rho = math.hypot(lateral_width, film_depth)
second_prediction = -0.5 * (1/seed_radius - 1/corner_rho)
second_measured = corner_error["region2", 0.5] / 0.5**2
# The finite starting layer and next difference term both scale as h/rho0.
assert abs(second_measured / second_prediction - 1) < 0.15

# Cavity volume and reacting area are checked by a different integration.
def volume_integral(s):
    return quad(lambda z: math.pi *
                (hole_radius + math.sqrt(max(s*s-z*z, 0)))**2, 0, s)[0]


volume = (math.pi*hole_radius**2*etched
          + math.pi**2*hole_radius*etched**2/2
          + 2*math.pi*etched**3/3)
area = (math.pi*hole_radius**2 + math.pi**2*hole_radius*etched
        + 2*math.pi*etched**2)
assert abs(volume_integral(etched)/volume - 1) < 1e-7
area_difference = (volume_integral(etched+0.1)
                   - volume_integral(etched-0.1))/0.2
assert abs(area_difference/area - 1) < 1e-4

# Rough transport estimate; one oxidant molecule is used per cobalt atom.
lattice_a, lattice_c = 0.251, 0.407       # nm
atom_density = 2/(math.sqrt(3)/2*lattice_a**2*lattice_c)
mask_thickness = 20.0                   # nm
oxidant_molar = 0.1                      # mol/L
diffusivity_cm = 1e-5                    # cm2/s
diffusivity = diffusivity_cm*1e14*60     # nm2/min
oxidant_density = oxidant_molar*constants.N_A/1e24
resistance = (2/(4*diffusivity*hole_radius)
              + mask_thickness/(math.pi*hole_radius**2*diffusivity))
consumption = atom_density*area*etch_rate
depletion = consumption*resistance/oxidant_density
assert depletion < 0.01

# Temperature sensitivity uses an assumed thermally activated rate.
temperature, activation = 298.0, 0.5     # K, eV
boltzmann_ev = constants.k/constants.e
rate_ratio = math.exp(activation/boltzmann_ev
                      * (1/temperature - 1/(temperature+1)))
temperature_shift = etched*(rate_ratio-1)

# Extents are found from all moving planes, not from one chosen normal.
anisotropy = 0.10
angles = np.linspace(-1.5, 1.5, 30001)
lateral_factor = np.min((1+anisotropy*np.cos(2*angles))/np.cos(angles))
vertical_factor = np.min((1-anisotropy*np.cos(2*angles))/np.cos(angles))
assert abs(lateral_factor-(1+anisotropy)) < 1e-7
assert abs(vertical_factor-(1-anisotropy)) < 1e-7
strong_factor = np.min((1+0.5*np.cos(2*angles))/np.cos(angles))
assert strong_factor < 1.49

# A slowly receding mask edge cannot overtake the first arrival.
selectivity = 100.0
delays = np.linspace(0, 5, 5001)
for x, z in [(5.0, 2.0), (50.0, 30.0), (75.0, 1.0)]:
    original = math.hypot(x, z)/etch_rate
    slow = delays + np.hypot(
        np.maximum(x-etch_rate*delays/selectivity, 0), z)/etch_rate
    assert abs(np.min(slow)-original) < 1e-12
fast = delays + np.hypot(
    np.maximum(50-2*etch_rate*delays, 0), 30)/etch_rate
assert np.min(fast) < math.hypot(50, 30)/etch_rate - 0.1
mask_loss = etched/selectivity

print(f"Etch rate: {etch_rate:.1f} nm/min; time: {etch_time:.1f} min")
print(f"Hole radius: {hole_radius:.1f} nm; film: {film_depth:.1f} nm")
print(f"Exact undercut and depth: {etched:.1f} nm = {10*etched:.0f} angstrom")
print(f"Exact-start distance rho0: {seed_radius:.1f} nm")
print(f"Far corner distance from mask edge: {corner_rho:.3f} nm")
print(f"Discrete equation residual, h=2 nm: {discrete_residual:.1e}")
print("Errors below are rate times time error; front is on 45 degree ray")
labels = {
    "edge1": "First order, start on opening",
    "region1": "First order, exact within rho0",
    "edge2": "Second order, start on opening",
    "region2": "Second order, exact within rho0",
}
for name in variants:
    print(labels[name] + ": h, max error, front radius error (nm)")
    for h in meshes[name]:
        print(f"  {h:.2f}  {max_error[name,h]:.5f}  "
              f"{front_error[name,h]:+.5f}")
    print(f"  observed order, last two meshes: {orders[name]:.3f}")
print("Far corner error/h steps, first order from opening:")
print("  " + ", ".join(f"{step:.4f}" for step in edge_steps))
print(f"Predicted logarithmic step: {log_step:.4f}")
print(f"Region formula max deviation/h, h=0.5 nm: {region_deviation[0.5]:.4f}")
print(f"Second-order corner error/h^2: {second_measured:.5f} 1/nm")
print(f"Predicted second-order coefficient: {second_prediction:.5f} 1/nm")
print(f"Front error, opening start, h=0.5: "
      f"{10*front_error['edge1',0.5]:+.3f} angstrom")
print(f"Front error, second order with rho0, h=0.5: "
      f"{10*front_error['region2',0.5]:+.4f} angstrom")
print(f"Cavity volume: {volume:.0f} nm3; reacting area: {area:.0f} nm2")
print(f"hcp-Co cell inputs: a={lattice_a:.3f}, c={lattice_c:.3f} nm")
print(f"Co atom density: {atom_density:.2f} 1/nm3")
print(f"Oxidant: {oxidant_molar:.2f} mol/L; D: {diffusivity_cm:.1e} cm2/s")
print(f"Mask: {mask_thickness:.1f} nm; oxidant depletion: {100*depletion:.4f} %")
print(f"Depletion front shift bound: {etched*depletion:.4f} nm")
print(f"Temperature: {temperature:.0f} K; activation: {activation:.2f} eV")
print(f"Front shift for +1 K: {temperature_shift:.3f} nm")
print(f"Rate anisotropy: {100*anisotropy:.0f} %; lateral, vertical shifts: "
      f"{etched*(lateral_factor-1):+.2f}, {etched*(vertical_factor-1):+.2f} nm")
print(f"Film/mask selectivity: {selectivity:.0f}; mask loss: {mask_loss:.2f} nm")
print("all tests passed")
```

It prints:

```
Etch rate: 10.0 nm/min; time: 6.0 min
Hole radius: 20.0 nm; film: 80.0 nm
Exact undercut and depth: 60.0 nm = 600 angstrom
Exact-start distance rho0: 20.0 nm
Far corner distance from mask edge: 113.137 nm
Discrete equation residual, h=2 nm: 2.5e-14
Errors below are rate times time error; front is on 45 degree ray
First order, start on opening: h, max error, front radius error (nm)
  4.00  4.09915  -3.28722
  2.00  2.48492  -2.06400
  1.00  1.47018  -1.25462
  0.50  0.85233  -0.74285
  0.25  0.48587  -0.43059
  observed order, last two meshes: 0.811
First order, exact within rho0: h, max error, front radius error (nm)
  4.00  2.37296  -1.51183
  2.00  1.20840  -0.76970
  1.00  0.60979  -0.38796
  0.50  0.30605  -0.19459
  observed order, last two meshes: 0.995
Second order, start on opening: h, max error, front radius error (nm)
  4.00  2.00000  +0.50506
  2.00  1.00000  +0.29118
  1.00  0.50000  +0.15501
  0.50  0.25000  +0.07980
  observed order, last two meshes: 1.000
Second order, exact within rho0: h, max error, front radius error (nm)
  4.00  0.35871  +0.28826
  2.00  0.08648  +0.07004
  1.00  0.02128  +0.01728
  0.50  0.00527  +0.00429
  observed order, last two meshes: 2.012
Far corner error/h steps, first order from opening:
  0.2177, 0.2277, 0.2345, 0.2388
Predicted logarithmic step: 0.2451
Region formula max deviation/h, h=0.5 nm: 0.0041
Second-order corner error/h^2: -0.02110 1/nm
Predicted second-order coefficient: -0.02058 1/nm
Front error, opening start, h=0.5: -7.429 angstrom
Front error, second order with rho0, h=0.5: +0.0429 angstrom
Cavity volume: 883093 nm3; reacting area: 35720 nm2
hcp-Co cell inputs: a=0.251, c=0.407 nm
Co atom density: 90.07 1/nm3
Oxidant: 0.10 mol/L; D: 1.0e-05 cm2/s
Mask: 20.0 nm; oxidant depletion: 0.0364 %
Depletion front shift bound: 0.0219 nm
Temperature: 298 K; activation: 0.50 eV
Front shift for +1 K: 4.037 nm
Rate anisotropy: 10 %; lateral, vertical shifts: +6.00, -6.00 nm
Film/mask selectivity: 100; mask loss: 0.60 nm
all tests passed
```
